# A failing check and its repair

Subject: Losing Silicon from a Silicon-Graphite Electrode: Effect on Incremental Capacity.

```python
"""
Result under test: for a silicon-graphite blend at one common potential U,
the incremental capacity (IC) h = dq/dU is the sum of the component ICs, so
losing a fraction LOSS of the silicon alone changes it by -LOSS * h_Si(U).
U: potential in V vs Li/Li+; q: charge removed in mAh per gram of original
active blend; x: fractional lithium filling, a sum of logistic steps.
Each step is (centre in V, share of the component capacity, width in V).
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar
from scipy.special import expit

GRAPHITE = np.array([[0.100, 0.50, 0.004],
                     [0.140, 0.28, 0.005],
                     [0.225, 0.22, 0.010]])
SILICON = np.array([[0.300, 0.45, 0.035],
                    [0.470, 0.55, 0.035]])
SI_WEIGHT = 0.10
CAP_GRAPHITE, CAP_SILICON = 350.0, 3000.0      # mAh per gram of component
Q_G = (1 - SI_WEIGHT) * CAP_GRAPHITE
Q_SI = SI_WEIGHT * CAP_SILICON
LOSS = 0.30
U_LOW, U_HIGH = 0.01, 1.00


def filling(steps, U):
    return sum(X * expit(-(U - U0) / s) for U0, X, s in steps)


def unit_ic(steps, U):
    return sum(X / (4 * s) / np.cosh((U - U0) / (2 * s))**2
               for U0, X, s in steps)


def blend_ic(U, left=1.0):
    return Q_G * unit_ic(GRAPHITE, U) + left * Q_SI * unit_ic(SILICON, U)


def content(U, left=1.0):
    return Q_G * filling(GRAPHITE, U) + left * Q_SI * filling(SILICON, U)


# ---- Equilibrium road: minimise free energy over the lithium split ----
def energy_spline(steps, low, high):
    U = np.arange(high, low, -0.0002)
    x = filling(steps, U)
    assert np.all(np.diff(x) > 0)
    return CubicSpline(x, -U).antiderivative(), x[0], x[-1]


E_G, G_MIN, G_MAX = energy_spline(GRAPHITE, 0.04, 0.45)
E_SI, SI_MIN, SI_MAX = energy_spline(SILICON, 0.01, 0.90)


def minimum_energy(total, left):
    q_si = left * Q_SI

    def energy(n_si):
        return (q_si * float(E_SI(n_si / q_si))
                + Q_G * float(E_G((total - n_si) / Q_G)))
    low = max(q_si * SI_MIN, total - Q_G * G_MAX)
    high = min(q_si * SI_MAX, total - Q_G * G_MIN)
    best = minimize_scalar(energy, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-8, "maxiter": 500})
    return best.fun


energy_error = 0.0
potential_error = 0.0
for left in (1.0, 1 - LOSS):
    for U in (0.09, 0.12, 0.15, 0.20, 0.25, 0.30):
        n, h = content(U, left), 0.1
        e_minus, e_mid, e_plus = [minimum_energy(n + d, left)
                                  for d in (-h, 0.0, h)]
        ic_energy = h**2 / (e_plus - 2 * e_mid + e_minus)
        u_energy = -(e_plus - e_minus) / (2 * h)
        energy_error = max(energy_error,
                           abs(ic_energy / blend_ic(U, left) - 1))
        potential_error = max(potential_error, abs(u_energy - U))
# finite-difference truncation sets these tolerances
assert energy_error < 2e-3
assert potential_error < 1e-5

# ---- Area removed from the IC curve ----
grid = np.linspace(U_LOW, U_HIGH, 99001)
area_fresh = simpson(blend_ic(grid), x=grid)
area_aged = simpson(blend_ic(grid, 1 - LOSS), x=grid)
capacity = content(U_LOW) - content(U_HIGH)
lost = LOSS * Q_SI * (filling(SILICON, U_LOW) - filling(SILICON, U_HIGH))
assert abs(area_fresh - capacity) < 1e-5
assert abs(area_fresh - area_aged - lost) < 1e-5
fade = lost / capacity


# ---- Peaks found by direct maximisation ----
def find_peak(low, high, left):
    best = minimize_scalar(lambda U: -blend_ic(U, left), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-10})
    assert low + 1e-4 < best.x < high - 1e-4
    return best.x, -best.fun


def slopes(function, U, d=1e-4):
    a, b, c = function(U - d), function(U), function(U + d)
    return (c - a) / (2 * d), (a - 2 * b + c) / d**2


def silicon_ic(U):
    return Q_SI * unit_ic(SILICON, U)


brackets = {"graphite 1": (0.09, 0.11), "graphite 2": (0.13, 0.15),
            "graphite 3": (0.21, 0.24), "silicon 1": (0.28, 0.33),
            "silicon 2": (0.43, 0.52)}
peaks = {}
for name, (low, high) in brackets.items():
    u0, h0 = find_peak(low, high, 1.0)
    u1, h1 = find_peak(low, high, 1 - LOSS)
    share = silicon_ic(u0) / h0
    si_slope, si_curve = slopes(silicon_ic, u0)
    curve = slopes(blend_ic, u0)[1]
    predicted = LOSS * si_slope / (curve - LOSS * si_curve)
    assert abs((u1 - u0) - predicted) < 0.1 * abs(u1 - u0) + 2e-6
    assert abs((h1 / h0 - 1) + LOSS * share) < 1e-3
    peaks[name] = (u0, h0, h1, share, u1 - u0, predicted)

# ---- Kinetic road: two resistive branches, equal potential not imposed ----
R_G, R_SI = 0.1, 0.3          # ohm g, referred to one gram of blend
DOUBLE_LAYER = 0.03           # mAh/(g V) for each branch
V_END = 0.80


def scalar_ic(steps, U):
    return sum(X / (4 * s) / math.cosh(min(abs(U - U0) / (2 * s), 300))**2
               for U0, X, s in steps)


G_LIST, SI_LIST = GRAPHITE.tolist(), SILICON.tolist()


def simulate(left, hours):
    current = (Q_G + Q_SI) / hours                 # mA per gram of blend
    g_g, g_si = 1 / R_G, left / R_SI

    def terminal(u_g, u_si):
        return (current / 1000 + g_g * u_g + g_si * u_si) / (g_g + g_si)

    def rhs(q, u):
        v = terminal(u[0], u[1])
        c_g = Q_G * scalar_ic(G_LIST, u[0]) + DOUBLE_LAYER
        c_si = left * Q_SI * scalar_ic(SI_LIST, u[1]) + DOUBLE_LAYER
        return [1000 * g_g * (v - u[0]) / current / c_g,
                1000 * g_si * (v - u[1]) / current / c_si]

    def stop(q, u):
        return terminal(u[0], u[1]) - V_END
    stop.terminal = True
    run = solve_ivp(rhs, (0, 700), [0.05, 0.05], method="LSODA",
                    t_eval=np.arange(0, 700, 0.1), events=stop,
                    rtol=1e-9, atol=1e-11)
    assert run.success and len(run.t_events[0]) == 1
    v = terminal(run.y[0], run.y[1])
    return run.t, v, 1 / np.gradient(v, run.t), run.t_events[0][0]


slow_error = 0.0
for left in (1.0, 1 - LOSS):
    q, v, ic, q_end = simulate(left, 5000)
    use = (v > 0.07) & (v < 0.60)
    slow_error = max(slow_error,
                     np.max(np.abs(ic[use] / blend_ic(v[use], left) - 1)))
# residual polarisation at this very low current sets the tolerance
assert slow_error < 0.02

WINDOW = 0.35
records = []
for left in (1.0, 1 - LOSS):
    q, v, ic, q_end = simulate(left, 20)
    use = (v > 0.08) & (v < 0.12)
    top = np.argmax(ic[use])
    records.append((v[use][top], ic[use][top],
                    q_end - np.interp(WINDOW, v, q)))
loss_c20 = 1 - records[1][2] / records[0][2]
above = [content(WINDOW, left) - content(V_END, left)
         for left in (1.0, 1 - LOSS)]
loss_slow = 1 - above[1] / above[0]
assert abs(loss_slow - LOSS) < 1e-3
assert abs(loss_c20 - LOSS) < 0.03

# ---- Other neglected effects ----
HYSTERESIS = 0.20
si_lithiation = SILICON.copy()
si_lithiation[:, 0] -= HYSTERESIS
u_main = peaks["graphite 1"][0]
si_under = Q_SI * unit_ic(si_lithiation, u_main)
drop_lithiation = LOSS * si_under / (Q_G * unit_ic(GRAPHITE, u_main)
                                     + si_under)
T_COLD, T_WARM = 25.0, 45.0
ratio = (T_WARM + constants.zero_Celsius) / (T_COLD + constants.zero_Celsius)
warm_g, warm_si = GRAPHITE.copy(), SILICON.copy()
warm_g[:, 2] *= ratio
warm_si[:, 2] *= ratio
warm_height = Q_G * unit_ic(warm_g, u_main) + Q_SI * unit_ic(warm_si, u_main)
warm_change = warm_height / blend_ic(u_main) - 1

faraday = constants.physical_constants["Faraday constant"][0]
theory_g = faraday / 3.6 / (6 * 12.011)
theory_si = 3.75 * faraday / 3.6 / 28.085
assert CAP_GRAPHITE < theory_g and CAP_SILICON < theory_si

main = peaks["graphite 1"]
normalised = (main[2] / (capacity - lost)) / (main[1] / capacity) - 1

print(f"LiC6 formula capacity: {theory_g:.0f} mAh/g C")
print(f"Li15Si4 formula capacity: {theory_si:.0f} mAh/g Si")
print(f"model capacities G, Si: {CAP_GRAPHITE:.0f}, {CAP_SILICON:.0f} mAh/g")
print(f"silicon weight share: {100*SI_WEIGHT:.0f} %")
print(f"blend parts Q_G, Q_Si: {Q_G:.1f}, {Q_SI:.1f} mAh/g")
for label, steps in (("G", GRAPHITE), ("Si", SILICON)):
    for U0, X, s in steps:
        print(f"{label} step: {U0:.3f} V, share {X:.2f}, width {1e3*s:.0f} mV")
print(f"cut-offs: {U_LOW:.2f} to {U_HIGH:.2f} V")
print(f"silicon lost: {100*LOSS:.0f} %")
print(f"fresh capacity in window: {capacity:.2f} mAh/g")
print(f"capacity lost: {lost:.2f} mAh/g = {100*fade:.2f} %")
print("peaks: IC in mAh/(g V)")
for name, (u0, h0, h1, share, shift, predicted) in peaks.items():
    print(f"{name}: at {u0:.4f} V, IC {h0:.1f} -> {h1:.1f}")
    print(f"  change {100*(h1/h0-1):.2f} %, Si share {100*share:.2f} %")
    print(f"  shift {1e3*shift:.4f} mV, formula {1e3*predicted:.4f} mV")
print(f"uniform loss, same fade: every peak {-100*fade:.2f} %")
print(f"main peak after normalising: {100*normalised:+.2f} %")
print(f"charge {WINDOW:.2f}-{V_END:.2f} V: {above[0]:.2f} -> "
      f"{above[1]:.2f} mAh/g")
print(f"Si loss inferred, slow limit: {100*loss_slow:.2f} %")
print(f"energy test, largest IC error: {100*energy_error:.4f} %")
print(f"C/5000 test, largest IC error: {100*slow_error:.3f} %")
print(f"branch resistances G, Si: {R_G:.1f}, {R_SI:.1f} ohm g")
print(f"double layer per branch: {DOUBLE_LAYER:.2f} mAh/(g V)")
print(f"C/20 current: {(Q_G+Q_SI)/20:.2f} mA/g")
print(f"C/20 main peak: {records[0][0]:.4f} -> {records[1][0]:.4f} V")
print(f"C/20 main height change: "
      f"{100*(records[1][1]/records[0][1]-1):.2f} %")
print(f"Si loss inferred at C/20: {100*loss_c20:.2f} %")
print(f"lithiation shift of Si: {-HYSTERESIS:.2f} V")
print(f"main peak change on lithiation: {-100*drop_lithiation:.2f} %")
print(f"main peak if widths scale as T, {T_COLD:.0f} to {T_WARM:.0f} C: {100*warm_change:.2f} %")
print("every check passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 177, in <module>
    assert slow_error < 0.02
           ^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The slow two-branch run was sampled every 0.1 mAh/g, which is too coarse at the foot of the first graphite peak. Near 0.07 V the incremental capacity is only about 27 mAh/(g V), so one sample spans several millivolts, about the width of the graphite step, and the numerical derivative is wrong there although the physics is not. The first 2 mAh/g are now sampled every 0.002 mAh/g; the tested quantity, its potential range and the 2 percent tolerance are unchanged. The program also prints the error that the old sampling gives on the same runs, so that this explanation can be checked.

Repair:

```diff
@@ -133,4 +133,9 @@
 DOUBLE_LAYER = 0.03           # mAh/(g V) for each branch
 V_END = 0.80
+# The IC is small at the start, so potential rises fast with charge there:
+# the first 2 mAh/g are sampled every 0.002, the rest every 0.1 mAh/g.
+N_FINE = 1000
+SAMPLES = np.concatenate([np.linspace(0, 2, N_FINE, endpoint=False),
+                          2 + 0.1 * np.arange(6980)])
 
 
@@ -161,18 +166,24 @@
     stop.terminal = True
     run = solve_ivp(rhs, (0, 700), [0.05, 0.05], method="LSODA",
-                    t_eval=np.arange(0, 700, 0.1), events=stop,
-                    rtol=1e-9, atol=1e-11)
+                    t_eval=SAMPLES, events=stop, rtol=1e-9, atol=1e-11)
     assert run.success and len(run.t_events[0]) == 1
     v = terminal(run.y[0], run.y[1])
-    return run.t, v, 1 / np.gradient(v, run.t), run.t_events[0][0]
-
-
-slow_error = 0.0
+    return run.t, v, run.t_events[0][0]
+
+
+def record_error(q, v, left):
+    ic = 1 / np.gradient(v, q)
+    use = (v > 0.07) & (v < 0.60)
+    return np.max(np.abs(ic[use] / blend_ic(v[use], left) - 1))
+
+
+slow_error = coarse_error = 0.0
 for left in (1.0, 1 - LOSS):
-    q, v, ic, q_end = simulate(left, 5000)
-    use = (v > 0.07) & (v < 0.60)
-    slow_error = max(slow_error,
-                     np.max(np.abs(ic[use] / blend_ic(v[use], left) - 1)))
-# residual polarisation at this very low current sets the tolerance
+    q, v, q_end = simulate(left, 5000)
+    slow_error = max(slow_error, record_error(q, v, left))
+    every = np.concatenate([np.arange(0, N_FINE, 50),
+                            np.arange(N_FINE, len(q))])
+    coarse_error = max(coarse_error, record_error(q[every], v[every], left))
+# residual polarisation, double layer and sampling set the tolerance
 assert slow_error < 0.02
 
@@ -180,5 +191,6 @@
 records = []
 for left in (1.0, 1 - LOSS):
-    q, v, ic, q_end = simulate(left, 20)
+    q, v, q_end = simulate(left, 20)
+    ic = 1 / np.gradient(v, q)
     use = (v > 0.08) & (v < 0.12)
     top = np.argmax(ic[use])
@@ -240,4 +252,5 @@
 print(f"energy test, largest IC error: {100*energy_error:.4f} %")
 print(f"C/5000 test, largest IC error: {100*slow_error:.3f} %")
+print(f"same runs, 0.1 mAh/g sampling: {100*coarse_error:.1f} %")
 print(f"branch resistances G, Si: {R_G:.1f}, {R_SI:.1f} ohm g")
 print(f"double layer per branch: {DOUBLE_LAYER:.2f} mAh/(g V)")
```

The mended program passes:

```
LiC6 formula capacity: 372 mAh/g C
Li15Si4 formula capacity: 3579 mAh/g Si
model capacities G, Si: 350, 3000 mAh/g
silicon weight share: 10 %
blend parts Q_G, Q_Si: 315.0, 300.0 mAh/g
G step: 0.100 V, share 0.50, width 4 mV
G step: 0.140 V, share 0.28, width 5 mV
G step: 0.225 V, share 0.22, width 10 mV
Si step: 0.300 V, share 0.45, width 35 mV
Si step: 0.470 V, share 0.55, width 35 mV
cut-offs: 0.01 to 1.00 V
silicon lost: 30 %
fresh capacity in window: 614.97 mAh/g
capacity lost: 89.99 mAh/g = 14.63 %
peaks: IC in mAh/(g V)
graphite 1: at 0.1000 V, IC 9862.5 -> 9858.6
  change -0.04 %, Si share 0.13 %
  shift -0.0004 mV, formula -0.0004 mV
graphite 2: at 0.1400 V, IC 4452.7 -> 4440.8
  change -0.27 %, Si share 0.89 %
  shift -0.0038 mV, formula -0.0038 mV
graphite 3: at 0.2260 V, IC 2103.3 -> 1991.2
  change -5.33 %, Si share 17.83 %
  shift -0.2973 mV, formula -0.2981 mV
silicon 1: at 0.3019 V, IC 1004.8 -> 704.3
  change -29.90 %, Si share 99.69 %
  shift -0.4266 mV, formula -0.4259 mV
silicon 2: at 0.4682 V, IC 1208.8 -> 846.2
  change -30.00 %, Si share 100.00 %
  shift -0.0000 mV, formula 0.0000 mV
uniform loss, same fade: every peak -14.63 %
main peak after normalising: +17.10 %
charge 0.35-0.80 V: 185.90 -> 130.13 mAh/g
Si loss inferred, slow limit: 30.00 %
energy test, largest IC error: 0.0109 %
C/5000 test, largest IC error: 0.364 %
same runs, 0.1 mAh/g sampling: 13.1 %
branch resistances G, Si: 0.1, 0.3 ohm g
double layer per branch: 0.03 mAh/(g V)
C/20 current: 30.75 mA/g
C/20 main peak: 0.1031 -> 0.1031 V
C/20 main height change: -0.05 %
Si loss inferred at C/20: 28.81 %
lithiation shift of Si: -0.20 V
main peak change on lithiation: -2.77 %
main peak if widths scale as T, 25 to 45 C: -6.20 %
every check passed
```
